# Small-sample bias of the Weibull slope from ten breakdown times

## Problem

Ten nominally identical line-to-line structures in a low-k dielectric are held at constant voltage until every one has broken down. The times $t_1,\dots,t_n$, with $n=10$, are independent and follow the Weibull law

$$F(t)=1-\exp[-(t/\eta)^\beta],\qquad t>0 .$$

The slope $\beta$ and the characteristic time $\eta$ are both unknown. There is no threshold time and no censoring. Let $b$ be the maximum-likelihood estimate of $\beta$.

If the experiment were repeated many times, by what percentage would the average of $b$ differ from $\beta$? Does the answer depend on $\beta$ or $\eta$? What does it mean for one measured set of ten?

## A tempting solution

The log-likelihood is

$$\ell=n\ln\beta-n\beta\ln\eta+(\beta-1)\sum_i\ln t_i-\sum_i(t_i/\eta)^\beta ,$$

and its derivative with respect to the slope is

$$\frac{\partial\ell}{\partial\beta}=\frac n\beta+\sum_i\ln\frac{t_i}{\eta}-\sum_i\left(\frac{t_i}{\eta}\right)^\beta\ln\frac{t_i}{\eta}.$$

At the true parameters put $x_i=(t_i/\eta)^\beta$. Since $P(x_i>z)=e^{-z}$, the $x_i$ are unit exponential variables, with $E\ln x=-\gamma$ and $E(x\ln x)=1-\gamma$, where $\gamma$ is Euler's constant. Hence

$$E\frac{\partial\ell}{\partial\beta}=\frac n\beta\,[1-\gamma-(1-\gamma)]=0 .$$

The derivative averages to zero at the true slope, and $b$ is the slope at which it vanishes. So, the argument runs, $b$ averages to $\beta$, and a small sample brings scatter but no bias.

## Where it fails

The calculation of the mean derivative is correct. The conclusion does not follow, for two reasons.

First, the derivative was evaluated at the true $\eta$, whereas the fit uses an $\eta$ adjusted to the same ten times. Second, the zero of a fluctuating curve does not in general average to the zero of the average curve: the curve's bending matters, and so does any correlation between its height and its steepness. Both effects turn out to push $b$ upward.

## The equation that the fitted slope obeys

At fixed slope $b$,

$$\frac{\partial\ell}{\partial\eta}=\frac b\eta\left[-n+\sum_i(t_i/\eta)^b\right]=0
\quad\Rightarrow\quad \hat\eta^{\,b}=\frac1n\sum_i t_i^b .$$

This is a maximum, because the bracket falls from positive to negative as $\eta$ grows. Insert $\hat\eta$ into the slope derivative. The terms in $\ln\hat\eta$ are $-n\ln\hat\eta+\ln\hat\eta\sum_i(t_i/\hat\eta)^b$, and they cancel because the last sum equals $n$. Dividing what remains by $-n$ gives

$$G_t(b)=\frac{\sum_i t_i^b\ln t_i}{\sum_i t_i^b}-\frac1n\sum_i\ln t_i-\frac1b=0. \tag{1}$$

The first term is an average of $\ln t$ with weights $w_i=t_i^b/\sum_j t_j^b$. Since $dw_i/db=w_i(\ln t_i-\sum_jw_j\ln t_j)$, its derivative is the weighted variance of $\ln t$. Thus $G_t'(b)$ equals that variance plus $1/b^2$, which is positive. As $b\to0$, $G_t\to-\infty$; as $b\to\infty$, $G_t\to\ln t_{\max}-\overline{\ln t}$, which is positive unless all times coincide. There is one root. Because $G_t$ is $-1/n$ times the slope derivative of the likelihood with $\hat\eta$ inserted, the root is the maximum.

## Why the true parameters drop out

Write $t_i=\eta x_i^{1/\beta}$ and $r=b/\beta$. Then $\ln t_i=\ln\eta+\beta^{-1}\ln x_i$ and $t_i^b=\eta^b x_i^r$. The factor $\eta^b$ cancels between numerator and denominator, and $\ln\eta$ cancels between the two averages:

$$G_t(b)=\frac1\beta\left[\frac{\sum_i x_i^r\ln x_i}{\sum_i x_i^r}-\frac1n\sum_i\ln x_i-\frac1r\right]=\frac{G_x(r)}{\beta}. \tag{2}$$

So $r=b/\beta$ is the slope fitted to the $x_i$, whose distribution contains no parameter. The whole distribution of $b/\beta$, not just its mean, depends on $n$ alone. In logarithmic time, $\eta$ shifts the data and $1/\beta$ scales their spread, so a steeper slope means a narrower set; the fit follows both changes.

## Simulation

Draw ten unit exponentials, form the times, solve (1), record $b/\beta$, and repeat. For the solution, let $D(b)$ be the weighted minus the plain mean of $\ln t$, and $V(b)$ the weighted variance. Equation (1) reads $\ln(bD)=0$. Its derivative with respect to $\ln b$ is $1+bV/D$, so a Newton step is

$$b\;\to\; b\,\exp\left[-\frac{\ln(bD)}{1+bV/D}\right].$$

A suitable start is $1.28$ divided by the standard deviation of $\ln t$, because $\ln x$ has standard deviation $\pi/\sqrt6\approx1.28$.

Three independent runs of 150000 sets each gave:

| $\beta$ | $\eta$ (s) | mean of $b/\beta$ | standard error |
|---|---|---|---|
| 0.7 | 10 | 1.1691 | 0.0009 |
| 1.5 | 2000 | 1.1694 | 0.0009 |
| 5.0 | $10^6$ | 1.1689 | 0.0009 |

The three runs average to 1.169 with a standard error of 0.0005, and the more precise calculation below gives 1.170; the difference moves the figures that follow by at most one unit in the last digit. Maximum likelihood overestimates the slope by about 17 percent on average.

The distribution is wide and skewed. Its standard deviation is 0.35, its median is 1.105, and 65 percent of the sets give a slope above the true one. A single set may well err downward.

## A second road to the mean

The mean can also be found by doing part of the averaging analytically. By (2) we may take $\beta=\eta=1$. Then $y_i=\ln x_i$ has density $\exp(y_i-e^{y_i})$. Write

$$y_i=u+va_i,\qquad u=\ln\hat\eta,\qquad v=1/r .$$

The $a_i=r(y_i-u)$ describe the shape of the set after its fitted location and scale have been removed. The two fit equations constrain them:

$$\sum_i e^{a_i}=n,\qquad \frac1n\sum_i a_ie^{a_i}-\frac1n\sum_i a_i=1. \tag{3}$$

They therefore have $n-2$ free coordinates. In the Jacobian from the $y_i$ to $u$, $v$ and these coordinates, each of the $n-2$ shape columns carries a factor $v$, while the other two columns are $(1,\dots,1)$ and $(a_1,\dots,a_n)$. The joint density at given shape is thus proportional to

$$v^{n-2}\exp\left(nu+v\sum_i a_i-e^u\sum_i e^{va_i}\right).$$

With $A=\sum_i e^{va_i}$ and $z=Ae^u$, the integral over $u$ is $\int e^{nu-Ae^u}du=A^{-n}\int_0^\infty z^{n-1}e^{-z}dz=\Gamma(n)A^{-n}$. Hence

$$p(v|a)\propto\frac{v^{n-2}\exp(v\sum_i a_i)}{\left(\sum_i e^{va_i}\right)^n},\qquad
E\left(\frac b\beta\Big|a\right)=\frac{\int_0^\infty v^{-1}p(v|a)\,dv}{\int_0^\infty p(v|a)\,dv}.$$

Averaging this ratio over 8000 simulated shapes gives $1.1698\pm0.0001$ (standard error), in agreement with the direct simulation.

The formula also shows when the mean exists. Near $v=0$ the numerator behaves as $v^{n-3}$, so it diverges for $n=2$: two nearly equal times produce an enormous slope too often. For $n\ge3$ it converges there. At large $v$, the second condition in (3) says that a weighted mean of the $a_i$ exceeds their plain mean $\bar a$ by 1, so $a_{\max}-\bar a\ge1$ and the exponential factors are at most $e^{-nv}$. This bounds the numerator for every shape. Conditions (3) also confine the $a_i$ to a bounded region: the first gives $a_i\le\ln n$, and the second, with $ae^a\ge-1/e$, bounds their sum from below. The denominator therefore cannot approach zero, and the mean over all shapes is finite.

## Where the bias comes from

Work with the unit exponentials, for which the true slope is 1, and write $G$ for $G_x(1)$. Its mean can be found exactly. Let $S=\sum_i x_i$ and $p_i=x_i/S$. The joint density $e^{-S}$ does not involve the $p_i$, so they are independent of $S$, which has a gamma distribution of order $n$. Therefore

$$E\,p_i^{1+\epsilon}=\frac{E\,x_i^{1+\epsilon}}{E\,S^{1+\epsilon}}=\frac{\Gamma(2+\epsilon)\Gamma(n)}{\Gamma(n+1+\epsilon)} .$$

Differentiation at $\epsilon=0$ gives $E(p_i\ln p_i)=[\psi(2)-\psi(n+1)]/n$, where $\psi$ is the logarithmic derivative of $\Gamma$. Since $\sum_i p_i\ln x_i=\sum_i p_i\ln p_i+\ln S$ and $E\ln S=\psi(n)$,

$$E\,G=\psi(2)-\psi(n+1)+\psi(n)-\psi(1)-1=-\frac1n,$$

by $\psi(k+1)=\psi(k)+1/k$. This is the first fault of the tempting solution in numbers: with $\eta$ fitted, the slope equation no longer averages to zero at the true slope. $G_x$ increases with $r$, so a negative value at $r=1$ puts the root above 1.

For the second fault, expand the root $r=1+\delta$ in $0=G+G'\delta+\tfrac12G''\delta^2$. Let $J$ and $K$ be the large-sample values of $G'$ and $G''$. Since $G$ and $G'-J$ are of order $n^{-1/2}$,

$$\delta\approx-\frac GJ+\frac{G(G'-J)}{J^2}-\frac{KG^2}{2J^3},$$

$$E\,\delta\approx\frac1{nJ}+\frac{\mathrm{Cov}(G,G')}{J^2}-\frac{K\,\mathrm{Var}\,G}{2J^3}. \tag{4}$$

To evaluate the moments, let $E_k$ denote an average over the gamma density of order $k$, so that $E(xf)=E_2f$ and $E(x^2f)=2E_3f$. Because $E_kx^\epsilon=\Gamma(k+\epsilon)/\Gamma(k)$, the first three cumulants of $\ln x$ are $\psi(k),\psi'(k),\psi''(k)$. The weights in $G_x(1)$ are proportional to $x_i$, which selects $k=2$:

$$J=\psi'(2)+1=\frac{\pi^2}6,\qquad K=\psi''(2)-2=-2\zeta(3).$$

Set $d=\ln x-\psi(2)$, $s=\psi'(2)$ and $c=\psi''(2)$. To first order in the fluctuations, $G$ and $G'-J$ are sample averages of

$$g=xd-(\ln x+\gamma)=(x-1)d-1,\qquad h=x(d^2-s),$$

where $\ln x+\gamma=d+1$ was used. The recurrences $\psi'(k+1)=\psi'(k)-1/k^2$ and $\psi''(k+1)=\psi''(k)+2/k^3$ give

- for $k=1$: $E_1d=-1$ and $E_1d^2=(s+1)+1=s+2$;
- for $k=2$: $E_2d=0$, $E_2d^2=s$ and $E_2d^3=c$;
- for $k=3$: $E_3d=\tfrac12$, $E_3d^2=(s-\tfrac14)+\tfrac14=s$, and $E_3d^3=\tfrac18+\tfrac32(s-\tfrac14)+c+\tfrac14=\tfrac32s+c$.

Hence, at leading order,

$$n\,\mathrm{Var}\,G=E g^2=2s-2s+(s+2)-0-2+1=s+1=J,$$

$$n\,\mathrm{Cov}(G,G')=E(gh)=2\left(\tfrac32s+c-\tfrac12s\right)-c-0=2s+c=\frac{\pi^2}3-2\zeta(3).$$

The last value is also $2J-2\zeta(3)$. Insertion into (4) gives

$$E\frac b\beta-1\approx\frac1n\left[\frac1J+\frac{2J-2\zeta(3)}{J^2}+\frac{\zeta(3)}{J^2}\right]
=\frac{18[\pi^2-2\zeta(3)]}{\pi^4n}\approx\frac{1.38}{n}.$$

The three terms contribute $0.61/n$, $0.33/n$ and $0.44/n$: the non-zero mean of $G$, the correlation of height with steepness, and curvature. All are positive. The first term is not the net effect of fitting $\eta$, because the fit also changes the other two: with $\eta$ known, the same expansion gives $0.87/n$, so fitting $\eta$ adds $0.51/n$ in all. At $n=10$ the three terms add up to 13.8 percent; the remaining 3 points come from higher orders. The simulated biases show how the expansion takes hold. At $n=5$ a run of 20000 sets scatters by about half a point, and the conditional integral of the previous section gives 44.2 percent:

| $n$ | simulated (%) | leading order (%) |
|---|---|---|
| 5 | 44 | 28 |
| 20 | 7.6 | 6.9 |
| 50 | 2.9 | 2.8 |
| 100 | 1.41 | 1.38 |

## One set of ten

Take a simulated test of dense SiCOH with 40 nm between lines, 20 V applied and hence 5 MV/cm, at 398 K. The set was drawn with $\beta=1.5$ and $\eta=2000$ s and recorded to whole seconds:

400, 738, 1040, 1041, 1470, 2506, 2650, 2755, 2823, 3725 s.

At the root of (1), with times in seconds, the weighted mean of $\ln t$ is 7.8870 and the plain mean is 7.3582. Their difference is $0.5288=1/b$, so $b=1.89$, and $\hat\eta=2160$ s. Dividing by the mean factor gives $1.891/1.169=1.62$, nearer to the true 1.5 in this case.

The scatter matters more than the correction. Since 90 percent of all sets have $b/\beta$ between 0.738 and 1.816, a 90 percent interval for the true slope runs from $1.891/1.816=1.04$ to $1.891/0.738=2.56$.

An error in slope is magnified at low failure fractions. The time to a fraction $q$ of failures is $t_q=\eta[-\ln(1-q)]^{1/\beta}$. For $q=10^{-4}$ (100 ppm) and the true parameters,

$$t_q=2000\ \mathrm{s}\times(10^{-4})^{1/1.5}=4.3\ \mathrm{s}.$$

With $\eta$ held fixed and the slope raised to $1.169\times1.5=1.754$, the result is 10.5 s, too long by a factor of 2.4. At low failure fractions the slope bias is thus on the unsafe side; with $\eta$ fixed its sign reverses above $q=1-1/e$, where $-\ln(1-q)$ exceeds 1.

Dividing $b$ by 1.169 does not remove the error from this lifetime. When both parameters are fitted, the median ratio of estimated to true 100 ppm time is about 1.8 with the raw slope and about 0.7 with the corrected one. The reason is the skewness: the median of $b/\beta$ is 1.105, so the corrected slope has a median of $1.105/1.169=0.945$ times the true one. With $\eta$ fixed, that alone gives a ratio of $\exp[-(9.21/1.5)(1/0.945-1)]\approx0.70$. The mean of $\beta/b$ is also not the reciprocal of the mean factor: it is 0.923 and not $1/1.169=0.855$. Here the cause is the scatter, not the skewness. Because $1/r$ is convex, its mean exceeds the reciprocal of the mean, and the second-order estimate $0.855\,[1+(0.35/1.169)^2]\approx0.93$ is already close. A correction for the mean slope is a correction for that quantity alone.

## Real structures

The spacing, field, temperature and slope above are rough values for accelerated tests of dense SiCOH; the characteristic time is a round choice, since it varies strongly with process and stress. The field is far above that of normal use, and the lifetimes quoted hold at the stress condition only. The assumption most open to doubt is that all ten structures share one Weibull law. Suppose the spacing varies between structures with standard deviation 0.5 nm at fixed voltage, and that the natural logarithm of the lifetime falls by a rough 4 per MV/cm. The spread of log-lifetime is then $\sigma=4\times5\times0.5/40=0.25$.

For a Gaussian spread this lowers the slope even in a very large sample. Multiplying each time by $e^{\sigma z}$, with $z$ standard normal, adds $r(\beta\sigma)^2$ to the weighted mean in $G_x(r)$ and leaves the plain mean unchanged. The condition becomes $\psi(1+r)+r(\beta\sigma)^2-\psi(1)-1/r=0$, or

$$\psi(r)-\psi(1)+r(\beta\sigma)^2=0 .$$

Here 1.5 is taken as the intrinsic slope for illustration only, since a measured slope already contains such spreads. For $\beta\sigma=0.375$ the root is $r=0.925$; a simulated sample of 300000 times gave 0.924. In sets of ten, the mean of $b$ over the intrinsic slope drops from 1.169 to 1.093.

Other disturbances were simulated separately, with 60000 sets each; the mean ratios in this section carry a standard error of 0.001 to 0.002. An oven spread of 1 K, with an activation energy of 0.8 eV, gives 1.164, and reading every 10 s, with each failure logged at the next reading, gives 1.174; both are minor. The second shift comes from the average delay of 5 s and vanishes if the midpoint of the interval is logged. If 5 percent of structures are defective and have a characteristic time of only 20 s, the mean ratio is 0.977. This average mixes the 60 percent of sets ($0.95^{10}$) that contain no defective structure and keep the ratio 1.17 with the 40 percent that contain at least one and average about 0.7. All four together give 0.934. An average over many sets close to the intrinsic slope can therefore result from errors of opposite sign, and dividing by 1.169 would then move that average further away. The factor applies to complete samples of ten from a single Weibull population; it does not carry over to censored tests or to other fitting methods. For a test stopped at a fixed time $T$ there is no single factor at all: $(T/\eta)^\beta$ remains in the problem, so the distribution of $b/\beta$ depends on the true parameters. Its mean does not even exist unless some sets are excluded: a set with no failure gives no estimate, and a set with a single failure at $t_1$ gives $b\approx1.04/\ln(T/t_1)$, whose average diverges as $t_1\to T$. Over the sets of ten with at least two failures, the mean of $b/\beta$ is about 1.6 for $(T/\eta)^\beta=0.3$ and about 1.15 for $(T/\eta)^\beta=1.5$.

## Calculated quantities

```
SIMULATION, sets of 10 times; 150000 sets per row
true slope 0.7, eta 10 s: mean b/beta = 1.1691 +- 0.0009 (std. error)
true slope 1.5, eta 2000 s: mean b/beta = 1.1694 +- 0.0009 (std. error)
true slope 5.0, eta 1e+06 s: mean b/beta = 1.1689 +- 0.0009 (std. error)
mean factor over the three runs: 1.1692
b/beta: 5% point 0.738, median 1.105, 95% point 1.816
standard deviation of b/beta: 0.350
share of sets with b above beta: 64.7 %
mean of beta/b: 0.9228
mean b/beta from conditional integrals: 1.1698 +- 0.0001 (std. error)
ORIGIN OF THE BIAS
simulated mean of G(1), n = 10: -0.1000; exact -0.1000
J = 1.6449, n Cov(G,G') = 0.8858, mean G'' = -2.4041
leading coefficient of 1/n: 1.3795
leading-order bias at n = 10: 13.8 %
n = 5: simulated bias 44.59 %, leading order 27.59 %
n = 20: simulated bias 7.55 %, leading order 6.90 %
n = 50: simulated bias 2.87 %, leading order 2.76 %
n = 100: simulated bias 1.41 %, leading order 1.38 %
EXAMPLE, dense SiCOH, rough values
spacing 40 nm, field 5 MV/cm, voltage 20 V, temperature 398 K
true slope 1.5, true eta 2000 s
times (s): 400 738 1040 1041 1470 2506 2650 2755 2823 3725
mean ln(t/s) 7.3582, weighted mean 7.8870, 1/b 0.5288
fitted slope b 1.891, fitted eta 2160 s
corrected slope 1.617
90% interval for the true slope: 1.04 to 2.56
time to 100 ppm failures, true slope: 4.31 s
same with slope 1.754: 10.48 s, ratio 2.43
median estimated/true 100 ppm time: raw 1.76, with corrected slope 0.69
NEGLECTED EFFECTS, rough inputs
spacing s.d. 0.5 nm, temperature s.d. 1.0 K, reading every 10 s
field acceleration 4.0 cm/MV, activation energy 0.8 eV
defective share 5 %, their eta 20 s
none: mean b / intrinsic slope = 1.169
spacing spread: mean b / intrinsic slope = 1.093
temperature spread: mean b / intrinsic slope = 1.164
reading interval: mean b / intrinsic slope = 1.174
defective share: mean b / intrinsic slope = 0.977
all together: mean b / intrinsic slope = 0.934
log-lifetime s.d. from spacing: 0.250
large-sample slope ratio with spacing spread: formula 0.925, simulated 0.924
```
